# Stronger coupling and electron transfer at an electrode: where solvent relaxation takes over

**The argument under review.** The manuscript considers a redox group held at a fixed distance from a metal electrode in a viscous plating bath. It computes the electron-transfer rate from the golden rule, finds it proportional to the square of the electronic coupling $V$, and concludes that raising $V$ from 5 to 50 meV will speed the step a hundredfold. The quadratic law is correct for weak coupling. The extrapolation assumes that the solvent keeps supplying configurations in which transfer is possible, however fast they are used up. That assumption has to be examined.

**The model needed to examine it**

Let $x$ be the energy of the redox level measured from the Fermi energy, $\theta=k_BT$, and $f(x)=1/(1+e^{x/\theta})$. The electrode is at the equilibrium potential, and spin is ignored. For a metal with $\rho$ states per eV, the golden rule at fixed $x$ gives a filling rate

$$\frac{2\pi}{\hbar}V^2\rho f=\gamma f,\qquad \gamma=\frac{\Gamma}{\hbar},\qquad \Gamma=2\pi\rho V^2,$$

and an emptying rate $\gamma(1-f)$. This requires a level width $\Gamma\ll\theta$. As a test, take an initially empty level 30 meV above the Fermi energy, of width 2 meV, coupled to a 1 eV band with 1 meV spacing. Exact one-electron dynamics, sampled at $\gamma t=0.5$, 1 and 2, gives an occupation within 0.007 of $f(1-e^{-\gamma t})$, in absolute terms, which is 7%, 4% and 2% of the occupation at the three times. The deviation grows with the width: at 4.7 meV, the width for $V=50$ meV below, it reaches 0.016, or 17%, 9% and 5%.

The solvent moves $x$. With reorganization energy $\lambda$, the free energies for the empty (O) and filled (R) level are

$$U_O=\frac{(x-\lambda)^2}{4\lambda},\qquad U_R=U_O+x=\frac{(x+\lambda)^2}{4\lambda}.$$

They cross at $x=0$, at height $\lambda/4$. Overdamped motion with diffusion constant $D$ relaxes the mean of $x$ at the rate $DU_O''/\theta=D/(2\lambda\theta)$. Calling this $1/\tau$ gives $D=2\lambda\theta/\tau$. The populations obey

$$\dot p_O=D\,\partial_x\!\left(\partial_xp_O+\frac{U_O'}{\theta}p_O\right)-\gamma fp_O+\gamma(1-f)p_R,$$

and the same equation for $p_R$ with $U_R$ and the opposite hopping terms. Since $f/(1-f)=e^{-x/\theta}$, detailed balance holds at each $x$.

**What the golden rule assumes**

It takes the O well to stay in equilibrium. The well integral is $Z=\int e^{-U_O/\theta}dx=\sqrt{4\pi\lambda\theta}$. Expanding the square in $U_O$, and using $f e^{x/2\theta}=1/[2\cosh(x/2\theta)]$,

$$w(x)\equiv f e^{-U_O/\theta}=e^{-\lambda/4\theta}\,\frac{e^{-x^2/4\lambda\theta}}{2\cosh(x/2\theta)}.$$

For $\lambda\gg\theta$ the Gaussian is nearly 1 where the hyperbolic factor matters. With $u=x/2\theta$, $\int dx/(2\cosh u)=\theta\int du/\cosh u=\pi\theta$, so

$$k_{GR}=\frac{\gamma}{Z}\int w\,dx\simeq\frac{\gamma\pi\theta}{Z}e^{-\lambda/4\theta}.$$

**The missing resistance**

Write $p_j=h_je^{-U_j/\theta}$ and feed a steady unit current in at the bottom of O ($x=\lambda$), removing it at the bottom of R ($x=-\lambda$). Let $I_O$ and $I_R$ be the leftward currents on the two curves and $s$ the net hopping current per unit $x$. Then

$$h_j'=\frac{e^{U_j/\theta}}{D}I_j,\qquad s=\gamma w\,(h_O-h_R),\qquad I_O'=s,\qquad I_O+I_R=1.$$

These are the laws of a resistor network. Hops beyond the well bottoms are neglected, so $I_O=1$ at $x=\lambda$ and $I_O=0$ at $x=-\lambda$. For a high barrier the O population is $Zh_O(\lambda)$, with $h_R(-\lambda)=0$, so $1/k=ZR$, where $R=h_O(\lambda)-h_R(-\lambda)$.

Consider the dissipation

$$\mathcal R[I_O]=\int_{-\lambda}^{\lambda}\!\left[\frac{e^{U_O/\theta}I_O^2+e^{U_R/\theta}(1-I_O)^2}{D}+\frac{(I_O')^2}{\gamma w}\right]dx .$$

For the true current the integrand is $h_O'I_O+h_R'(1-I_O)+(h_O-h_R)I_O'=h_R'+[(h_O-h_R)I_O]'$, which integrates to $R$. If $I_O$ is changed by $\delta$, the first-order change is $2\int[(h_O-h_R)\delta]'dx=0$, because $\delta$ vanishes at both ends. The second-order change is positive. Hence $R$ is the minimum of $\mathcal R$.

The minimum of a sum is at least the sum of the separate minima. For the diffusion part, minimizing at each $x$ gives $I_O=1-f$ and the integrand $e^{U_{ad}/\theta}/D$, where

$$e^{-U_{ad}/\theta}=e^{-U_O/\theta}+e^{-U_R/\theta}=e^{-\lambda/4\theta}e^{-x^2/4\lambda\theta}\,2\cosh\frac{x}{2\theta}.$$

For the hopping part, the Cauchy–Schwarz inequality with $\int I_O'dx=1$ gives at least $1/\int\gamma w\,dx=1/(Zk_{GR})$. Therefore, up to small high-barrier corrections,

$$\frac1k\ \ge\ \frac1{k_S}+\frac1{k_{GR}},\qquad k_S=\frac{D}{Z\int e^{U_{ad}/\theta}dx}\simeq\frac{2\lambda}{\pi\tau Z}e^{-\lambda/4\theta}.$$

The last form uses the same integral $\pi\theta$ as before. The coupling has dropped out of $k_S$. This is the step the manuscript lacks: however small the hopping resistance becomes, the solvent's resistance remains in series with it.

**Where control changes hands**

The ratio of the two rates is

$$\kappa=\frac{k_{GR}}{k_S}\simeq\frac{\pi^2\theta\,\Gamma\tau}{2\lambda\hbar}.$$

Diffusion across an energy range $\theta$ takes a time of order $\theta^2/D=\theta\tau/2\lambda$, so $\kappa$ is $\pi^2$ times the number of hopping times in that interval. When it is large, the level fills and empties repeatedly during one passage through the crossing, and faster hopping no longer helps.

A bound from the other side shows how good the series law is. Insert $I_O=1-f$ in $\mathcal R$. Its derivative is $1/[4\theta\cosh^2u]$, and the hopping part becomes, for $\lambda\gg\theta$,

$$\frac{e^{\lambda/4\theta}}{\gamma}\int\frac{2\cosh u}{16\theta^2\cosh^4u}\,2\theta\,du=\frac{e^{\lambda/4\theta}}{4\gamma\theta}\cdot\frac{\pi}{2}=\frac{\pi^2}{8}\,\frac{1}{Zk_{GR}}.$$

Thus $1/k\le1/k_S+C/k_{GR}$, with $C\to\pi^2/8\approx1.23$. The trial current is the true minimizer when $1/\gamma=0$, so this also gives the first correction at strong coupling.

Multiplying the population equations by $\tau$ leaves $\gamma\tau$ as the one kinetic parameter, so $k=F(\gamma\tau)/\tau$ at fixed $\lambda$ and temperature. It follows that

$$\frac{\partial\ln k}{\partial\ln\tau}=\frac{\partial\ln k}{\partial\ln\gamma}-1 .$$

Sensitivity to coupling is exchanged for sensitivity to solvent time. Solving the population equations numerically gives the pairs (slope in $\ln\gamma$, slope in $\ln\tau$) $(0.99,-0.01)$ at $\kappa=0.01$, $(0.50,-0.50)$ at $\kappa=1$ and $(0.01,-0.99)$ at $\kappa=100$.

**The manuscript's case in numbers**

Take $\lambda=0.8$ eV, $\tau=100$ ps, $\rho=0.3$ per eV and 298 K, where $\theta=25.7$ meV. The barrier is $0.8/4=0.2$ eV, or $7.8\,\theta$. The closed form gives $k_S=4.2\times10^6$ s$^{-1}$; the full integral gives $3.8\times10^6$ s$^{-1}$. The difference is the Gaussian factor dropped above. Since the mean of $x^2$ with weight $1/\cosh u$ is $\pi^2\theta^2$, it lowers both $k_S$ and $k_{GR}$ by a fraction $\pi^2\theta/4\lambda=0.08$ at first order.

The crossover $\kappa=1$ lies at $\Gamma=0.040$ meV, or $V=4.6$ meV. The fourth column below comes from the slowest relaxation rate of the full population equations, which is $2k$ because forward and backward rates are equal.

| $V$ (meV) | $\kappa$ | $k_{GR}$ (s$^{-1}$) | $k$ (s$^{-1}$) |
|---|---|---|---|
| 1 | 0.047 | $1.8\times10^5$ | $1.7\times10^5$ |
| 5 | 1.2 | $4.4\times10^6$ | $2.0\times10^6$ |
| 10 | 4.7 | $1.8\times10^7$ | $3.1\times10^6$ |
| 50 | 117 | $4.4\times10^8$ | $3.7\times10^6$ |

From 5 to 50 meV the golden rule promises a factor of 100. The model delivers $3.7/2.0\approx1.9$. For $\kappa$ from 0.01 to 1000, $k$ lies between 2.1% below and 0.2% above the series law. The small excess over the bound is a finite-barrier effect: at $\kappa=1000$ it does not change with grid spacing, is 1.2% for $\lambda=0.6$ eV and is absent for $\lambda=1.2$ eV. With the Gaussian factor kept, $C=1.17$, and the numerical solution gives the same value.

**The plateau is not the last word either**

The authors should not replace "without limit" by "strictly constant". When $\Gamma$ is no longer small beside $\theta$, the level is broadened and its occupation $n(x)$ is smoother than $f(x)$. The derivative of the electronic free energy with respect to the level energy is $n$, so for strong coupling the solvent moves on a surface with

$$U'=\frac{x-\lambda}{2\lambda}+n(x).$$

At low temperature $n=\tfrac12-\tfrac1\pi\arctan(2x/\Gamma)$, hence $U''(0)=1/2\lambda-2/\pi\Gamma$. The barrier shrinks as $\Gamma$ grows and vanishes at $\Gamma=4\lambda/\pi\approx1.0$ eV. This takes the band as flat and infinitely wide, which is a poor picture at the $V\approx0.73$ eV needed; a half-filled semi-elliptic band with the same $\rho$ at the Fermi energy (half-width 2.1 eV) moves the threshold to 1.2 eV. With $D$ unchanged, and with $n(x)$ evaluated at 298 K instead of in its low-temperature form, the plateau rises by 8% at $V=50$ meV and by 36% at 100 meV. The lower barrier alone would give 11% and 49%; a smaller prefactor takes part of this back. For the semi-elliptic band the rises are 7% and 30%.

A ceiling remains. Because $n$ falls with $x$, $U''\le1/2\lambda$ everywhere. The slowest relaxation rate $\Lambda$ is the minimum of $D\langle g'^2\rangle/\mathrm{Var}(g)$ over functions $g(x)$, so $g=x$ gives $\Lambda\le D/\mathrm{Var}(x)$. Integration by parts gives $\langle(x-\bar x)U'\rangle=\theta$ and $\langle U'^2\rangle=\theta\langle U''\rangle\le\theta/2\lambda$. By Cauchy–Schwarz, $\theta^2\le\mathrm{Var}(x)\,\theta/2\lambda$, so $\mathrm{Var}(x)\ge2\lambda\theta$ and

$$\Lambda\le\frac{D}{2\lambda\theta}=\frac1\tau .$$

Here that is $10^{10}$ s$^{-1}$. While the barrier is several $\theta$ high, $\Lambda=2k$ to good accuracy. Once it is gone, $\Lambda$ describes relaxation in a single well and there is no transfer rate left to increase.

**Conditions the revision should state**

The parameters are round values in the rough regime of an outer-sphere redox group in a viscous deep-eutectic bath. They do not describe metal deposition, where ions also shed ligands and enter a lattice. A real bath need not have a single relaxation time. If 20% of $\lambda$ responds fast enough to be averaged into the hopping rates, $k$ at $V=50$ meV rises from $3.7\times10^6$ to $1.5\times10^7$ s$^{-1}$, a factor of about 4. The slow barrier is then $0.64/4=0.16$ eV, and the closed form for $k_S$ predicts a limiting factor $\sqrt{0.8}\,e^{0.04/0.0257}\approx4.2$. Saturation survives, at a higher level. A larger fast share matters much more: if half of $\lambda$ is fast, the same closed form gives a limiting factor $\sqrt{0.5}\,e^{0.1/0.0257}\approx35$ (31 from the averaged equations, the slow barrier being only $3.9\,\theta$), and the averaged hopping equations give a gain of about 20 between 5 and 50 meV, against 1.9 with no fast share and 100 from the golden rule. The fast share of a real bath must therefore be known before the plateau is predicted. The averaging itself requires the fast part to respond well within $\hbar/\Gamma\approx0.14$ ps at this coupling. It also treats that part as classical, which needs a response slow beside $\hbar/\theta\approx0.026$ ps. The window is narrow, and inside it the fast part moves the level by more than $\theta$ within $\hbar/\theta$, so treating $x$ as fixed during a hop is not justified for that part. The raised plateau does not depend on that window. If the 20% share is kept as a second diffusing coordinate with relaxation time 0.5, 2 or 10 ps, $k$ at $V=50$ meV is about $1.35\times10^7$, $1.1\times10^7$ or $7\times10^6$ s$^{-1}$; at 2 and 10 ps that coordinate moves the level by only $0.6\,\theta$ and $0.25\,\theta$ within $\hbar/\theta$. The factors quoted here illustrate the trend and are not predictions.

A slow solvent is essential to the separation of regimes. During the electrode's thermal memory time $\hbar/\theta$, the level diffuses by $\sqrt{2D\hbar/\theta}=\sqrt{4\lambda\hbar/\tau}=4.6$ meV, or $0.18\,\theta$, so treating $x$ as fixed during a hop is reasonable. For $\tau=1$ ps the same expression is ten times larger, $1.8\,\theta$, and this argument no longer justifies the hopping law. The formula for $\kappa$ should not be carried over to such a solvent unexamined.

Temperature matters too: at 343 K with $\tau$ held fixed, $k_S$ is $9.6\times10^6$ s$^{-1}$, and any shortening of $\tau$ on warming raises it further.

Two points concern measurement. A bath of 5 mS/cm across a 0.1 mm gap has a resistance of $0.01/0.005=2$ ohm cm$^2$. With 10 µF/cm$^2$ it charges in 20 µs, whereas $1/(2k_S)=0.13$ µs, so a simple potential step in this cell would not resolve the plateau.

If the reactant instead diffuses freely, with $\kappa(z)=\kappa_0e^{-\beta z}$, uniform equilibrium density and fixed $\lambda$, the series law gives a heterogeneous constant

$$\int_0^\infty\frac{k_S\,\kappa}{1+\kappa}\,dz=\frac{k_S}{\beta}\int_0^{\kappa_0}\frac{d\kappa}{1+\kappa}=\frac{k_S}{\beta}\ln(1+\kappa_0).$$

For $\beta=10$ nm$^{-1}$, raising $\kappa_0$ from 10 to 100 increases it from 0.09 to 0.17 cm/s. Uniform density needs translation across the reacting layer to be fast: it holds to within 8% for a diffusion coefficient of $10^{-7}$ cm$^2$/s, but at $10^{-8}$ cm$^2$/s and $\kappa_0=100$ the departure from equilibrium varies by a factor 1.8 across the layer and the formula overestimates the constant. The growth comes from a thicker reacting layer, while the rate at contact is already near its plateau. A measured constant that still rises with coupling is therefore no proof of golden-rule kinetics. Its dependence on $\tau$, at fixed $\lambda$ and temperature, is the more direct evidence. The remaining values are in the numerical output.

**Recommendation.** The hundredfold prediction should be withdrawn for a bath with the single slow relaxation time assumed here, and any fast share of the solvent response should be stated, since it raises the plateau. The quadratic law can stay for $\kappa\ll1$, which for these parameters means $V$ well below 4.6 meV.

## Calculated quantities

```
T = 298.15 K, kT = 25.69 meV
lambda = 0.80 eV, tau = 100 ps, rho = 0.3 /eV
diabatic barrier lambda/4 = 0.200 eV = 7.78 kT
hopping law, largest occupation error = 0.0069
k_S quadrature = 3.774e+06 1/s, closed form = 4.171e+06 1/s
k_GR/gamma quadrature = 6.166e-05, closed form = 6.610e-05
leading correction pi^2 kT/(4 lambda) = 0.079
kappa=1: width = 0.0403 meV, V = 4.62 meV
closed-form kappa at that width = 0.970
bound coefficient C = 1.169, from eigenvalues = 1.167
pi^2/8 = 1.2337
k/series law: min 0.979, max 1.002
kappa=0.01: dlnk/dlnGamma = 0.989, dlnk/dlntau = -0.011
kappa=1: dlnk/dlnGamma = 0.496, dlnk/dlntau = -0.504
kappa=100: dlnk/dlnGamma = 0.011, dlnk/dlntau = -0.989
Table A: V meV | width meV | kappa | k_GR 1/s | series 1/s | k 1/s
   1 | 0.0019 | 0.0468 | 1.766e+05 | 1.687e+05 | 1.682e+05
   2 | 0.0075 | 0.187 | 7.064e+05 | 5.950e+05 | 5.895e+05
   5 | 0.0471 | 1.17 | 4.415e+06 | 2.035e+06 | 1.991e+06
  10 | 0.1885 | 4.68 | 1.766e+07 | 3.109e+06 | 3.060e+06
  20 | 0.7540 | 18.7 | 7.064e+07 | 3.582e+06 | 3.564e+06
  50 | 4.7124 | 117 | 4.415e+08 | 3.742e+06 | 3.745e+06
 100 | 18.8496 | 468 | 1.766e+09 | 3.766e+06 | 3.773e+06
Table B: V meV | plateau factor from width | k with 20% fast solvent 1/s
   1 | 1.000 | 1.738e+05
   2 | 1.000 | 6.636e+05
   5 | 1.001 | 3.208e+06
  10 | 1.003 | 7.482e+06
  20 | 1.013 | 1.191e+07
  50 | 1.082 | 1.478e+07
 100 | 1.359 | 1.538e+07
barrier vanishes near width 4 lambda/pi = 1.019 eV
ceiling 1/tau = 1.00e+10 1/s
width 0.0257 eV: relaxation rate x tau = 1.144e-03
width 0.1000 eV: relaxation rate x tau = 3.135e-03
width 0.5000 eV: relaxation rate x tau = 6.064e-02
width 2.0000 eV: relaxation rate x tau = 5.233e-01
width 5.0000 eV: relaxation rate x tau = 7.979e-01
level motion in hbar/kT = 4.59 meV = 0.18 kT
k_S at 343.15 K, same tau = 9.563e+06 1/s
cell: 5 mS/cm, gap 0.1 mm, 10 uF/cm2
cell charging time = 20.0 us; 1/(2 k_S) = 0.133 us
distance decay of width beta = 10 /nm
contact kappa 10: layer 0.240 nm, constant 0.090 cm/s
contact kappa 100: layer 0.462 nm, constant 0.174 cm/s
contact kappa 1000: layer 0.691 nm, constant 0.261 cm/s
```
